# Electron counting for the cation-vacancy (111)A surface of zinc-blende crystals: a program that tests the result

```python
"""
Result under test: on a zinc-blende (111)A face, removing one cation per 2x2
cell leaves exactly the electrons needed to fill every exposed anion dangling
bond and to empty every cation dangling bond, for any cation valence v.
For n vacancies among M surface sites the electron excess over filled anion
dangling bonds is v*(M - 4n)/4.
Symbols: v cation valence (anion: 8 - v); a lattice constant (nm);
P bilayer period along [111]; theta vacancy fraction of the top cation layer.
Roads: bond counting from coordinates, tight-binding slabs, sums over sheets.
"""
from fractions import Fraction
from itertools import combinations
import numpy as np
from scipy.linalg import eigh
from scipy.constants import e as q_e, epsilon_0, k as k_B

a = 0.565                        # nm, rough GaAs value
s = a / np.sqrt(2)               # surface lattice constant
P = a / np.sqrt(3)               # bilayer period
d0 = np.sqrt(3) * a / 4          # bond length
A1 = s * np.array([1.0, 0.0])
A2 = s * np.array([0.5, np.sqrt(3) / 2])
T = (A1 + A2) / 3                # lateral shift between successive bilayers


class Slab:
    """Cation-terminated slab; lowest anions carry a pseudo-hydrogen each."""

    def __init__(self, m1, m2, bilayers, removed=()):
        self.cell = np.array([m1 * A1, m2 * A2])
        self.bilayers = bilayers
        pos, anion, layer = [], [], []
        for j in range(bilayers):
            for i1 in range(m1):
                for i2 in range(m2):
                    site = i1 * A1 + i2 * A2
                    if not (j == 0 and i1 * m2 + i2 in removed):
                        pos.append([*(site + j * T), -j * P])
                        anion.append(False)
                        layer.append(j)
                    pos.append([*(site + (j + 1) * T), -j * P - P / 4])
                    anion.append(True)
                    layer.append(j)
        pos = np.array(pos)
        frac = (pos[:, :2] @ np.linalg.inv(self.cell)) % 1.0
        pos[:, :2] = frac @ self.cell
        self.anion, self.layer = np.array(anion), np.array(layer)
        cations = np.where(~self.anion)[0]
        anions = np.where(self.anion)[0]
        self.bonds = []
        for n1 in (-1, 0, 1):
            for n2 in (-1, 0, 1):
                shift = np.append(np.array([n1, n2]) @ self.cell, 0.0)
                diff = pos[anions][None] + shift - pos[cations][:, None]
                near = np.linalg.norm(diff, axis=2) < 1.05 * d0
                for i, j in zip(*np.where(near)):
                    self.bonds.append((cations[i], anions[j], diff[i, j]))
        self.capped = np.where(self.anion & (self.layer == bilayers - 1))[0]
        coordination = np.zeros(len(pos), int)
        bond_sum = np.zeros((len(pos), 3))
        for c, an, vec in self.bonds:
            coordination[c] += 1
            coordination[an] += 1
            bond_sum[c] += vec / d0
            bond_sum[an] -= vec / d0
        coordination[self.capped] += 1
        self.missing = 4 - coordination
        self.open_direction = -bond_sum

    def dangling(self):
        return (int(self.missing[~self.anion].sum()),
                int(self.missing[self.anion].sum()))

    def electrons(self, v):
        total = (Fraction(v) * int((~self.anion).sum())
                 + (8 - v) * int(self.anion.sum())
                 + Fraction(v, 4) * len(self.capped))
        assert total.denominator == 1
        return int(total)


def counted_excess(slab, v):
    n_cat, n_an = slab.dangling()
    return Fraction(v, 4) * n_cat + Fraction(8 - v, 4) * n_an - 2 * n_an


# Bond counting for every choice of vacancies in two different cells
choices = 0
for m1, m2 in ((2, 2), (4, 2)):
    M = m1 * m2
    for n in range(M + 1):
        for removed in combinations(range(M), n):
            slab = Slab(m1, m2, 2, removed)
            for v in (2, 3):
                assert counted_excess(slab, v) == Fraction(v * (M - 4 * n), 4)
            choices += 1

# Tight-binding parameters in eV: rough rounded sp3 values
SSS, SPS, PPS, PPP = -1.7, 1.8, 2.8, -0.8
models = {
    "III-V": dict(v=3, cation=(-11.5, -5.7), anion=(-18.9, -9.0)),
    "II-VI": dict(v=2, cation=(-8.5, -3.5), anion=(-22.0, -10.5)),
}
CAP_LEVEL, CAP_COUPLING = -9.0, -6.0
MESH = 6


def hybrid(direction):
    u = direction / np.linalg.norm(direction)
    return np.append(0.5, np.sqrt(3) / 2 * u)


def solve(slab, model, lowering=0.0):
    """Return bands on a k mesh and mean occupations of dangling hybrids."""
    n_atoms = len(slab.anion)
    size = 4 * n_atoms + len(slab.capped)
    base = np.zeros((size, size), complex)
    for i in range(n_atoms):
        es, ep = model["anion"] if slab.anion[i] else model["cation"]
        base[range(4 * i, 4 * i + 4), range(4 * i, 4 * i + 4)] = [es, ep, ep, ep]
    for c, i in enumerate(slab.capped):
        h = 4 * n_atoms + c
        base[h, h] = CAP_LEVEL
        row = CAP_COUPLING * hybrid(np.array([0.0, 0.0, -1.0]))
        base[h, 4 * i:4 * i + 4] = row
        base[4 * i:4 * i + 4, h] = row
    blocks = []
    for c, an, vec in slab.bonds:
        vec = vec.copy()
        if slab.layer[c] == 0:
            vec[2] += lowering
        length = np.linalg.norm(vec)
        u = vec / length
        block = np.zeros((4, 4))
        block[0, 0] = SSS
        block[0, 1:] = SPS * u
        block[1:, 0] = -SPS * u
        block[1:, 1:] = PPP * np.eye(3) + (PPS - PPP) * np.outer(u, u)
        blocks.append((c, an, vec[:2], block * (d0 / length) ** 2))
    reciprocal = 2 * np.pi * np.linalg.inv(slab.cell).T
    filled = slab.electrons(model["v"]) // 2
    open_atoms = np.where(slab.missing == 1)[0]
    occupation = np.zeros(len(open_atoms))
    bands = []
    for i in range(MESH):
        for j in range(MESH):
            kvec = np.array([i, j]) / MESH @ reciprocal
            H = base.copy()
            for c, an, lateral, block in blocks:
                term = block * np.exp(1j * kvec @ lateral)
                H[4 * c:4 * c + 4, 4 * an:4 * an + 4] += term
                H[4 * an:4 * an + 4, 4 * c:4 * c + 4] += term.conj().T
            energy, states = eigh(H)
            bands.append(energy)
            for m, atom in enumerate(open_atoms):
                amp = hybrid(slab.open_direction[atom]) @ states[
                    4 * atom:4 * atom + 4, :filled]
                occupation[m] += 2 * np.sum(abs(amp) ** 2) / MESH ** 2
    is_anion = slab.anion[open_atoms]
    means = [occupation[w].mean() if w.any() else np.nan
             for w in (~is_anion, is_anion)]
    return np.array(bands), means


def gap_after(bands, filled):
    return bands[:, filled].min() - bands[:, filled - 1].max()


NB = 5
ideal, vacancy = Slab(2, 2, NB), Slab(2, 2, NB, (0,))
n_cat, n_an = vacancy.dangling()
assert (n_cat, n_an) == (3, 3)
assert sorted(vacancy.missing[vacancy.anion & (vacancy.layer == 0)]) == [0, 1, 1, 1]

print("COUNT PER 2x2 CELL")
print(f"vacancy choices tested in 2x2 and 4x2 cells: {choices}")
print(f"dangling bonds, ideal face (cation, anion): {ideal.dangling()}")
print(f"dangling bonds, one vacancy (cation, anion): {(n_cat, n_an)}")
lowering = 0.8 * P / 4
gaps = {}
for name, model in models.items():
    v = model["v"]
    N0, N1 = ideal.electrons(v), vacancy.electrons(v)
    from_cat, from_an = Fraction(v, 4) * n_cat, Fraction(8 - v, 4) * n_an
    assert from_cat + from_an == 2 * n_an
    bands, (occ_cat, occ_an) = solve(vacancy, model)
    relaxed, _ = solve(vacancy, model, lowering)
    assert N1 % 2 == 0 and N1 // 2 == 4 * int(vacancy.anion.sum())
    gap, gap_relaxed = gap_after(bands, N1 // 2), gap_after(relaxed, N1 // 2)
    assert gap > 0.05 and gap_relaxed > 0.05
    assert occ_an > (8 - v) / 4 and occ_cat < v / 4
    gaps[name] = min(gap, gap_relaxed)
    print(f"{name}: electrons from cation bonds {float(from_cat):.2f}, "
          f"from anion bonds {float(from_an):.2f}, sum {from_cat + from_an}")
    print(f"{name}: excess on ideal face {counted_excess(ideal, v)}, "
          f"with vacancy {counted_excess(vacancy, v)} electrons")
    print(f"{name}: slab electrons, ideal {N0}, with vacancy {N1}")
    print(f"{name}: gap with vacancy, unrelaxed {gap:.2f} eV, "
          f"cations lowered {gap_relaxed:.2f} eV")
    print(f"{name}: hybrid occupation, cation {occ_cat:.2f} "
          f"(neutral share {v / 4:.2f}), anion {occ_an:.2f} "
          f"(neutral share {(8 - v) / 4:.2f})")
    if N0 % 2:
        print(f"{name}: ideal face has an odd electron number: metallic bands")
    else:
        ideal_bands, _ = solve(ideal, model)
        ideal_gap = gap_after(ideal_bands, N0 // 2)
        assert ideal_gap < 1e-8      # rounding error of diagonalization
        print(f"{name}: ideal face, band separation {ideal_gap:.2f} eV "
              "(not positive: metallic bands)")

# Potential step per bilayer from an explicit sum over charged sheets
area = np.sqrt(3) / 4 * a ** 2                       # nm^2, 1x1 cell
assert abs(area - abs(np.linalg.det(np.array([A1, A2])))) < 1e-12
volt_nm = q_e / epsilon_0 * 1e9                      # e/eps0 in V nm


def sheet_step(v, theta, layers=20):
    z, charge = [], []
    for j in range(layers):
        z += [-j * P, -j * P - P / 4]
        charge += [v, -v]
    charge[0] = v * (1 - theta)
    charge[-1] = -v * (1 - theta)
    z, charge = np.array(z), np.array(charge)

    def potential(height):
        return -volt_nm / (2 * area) * np.sum(charge * abs(height - z))
    top = -(layers // 2) * P - P / 8
    return potential(top) - potential(top - P)


for v in (2, 3):
    for theta in (0.0, 0.1, 0.25, 0.5):
        formula = volt_nm * v * P * (1 - 4 * theta) / (4 * area)
        assert abs(sheet_step(v, theta) - formula) < 1e-8

# GaAs numbers; rough typical inputs
eps_r, breakdown = 13.0, 0.4                         # -, MV/cm
doping, bending, T_growth = 1e17, 0.7, 850.0         # cm^-3, V, K
cell_area = 4 * area
vacancy_density = 1e14 / cell_area                   # cm^-2
excess_density = 3 * vacancy_density
eps_cm = epsilon_0 * eps_r / 100                     # F/cm
missing_fraction = 0.01
field = q_e * missing_fraction * excess_density / eps_cm / 1e6
width = np.sqrt(2 * eps_cm * bending / (q_e * doping))
doping_sheet = doping * width
kT = k_B * T_growth / q_e
print("GaAs(111)A EXAMPLE")
print(f"lattice constant (rough): {a:.3f} nm")
print(f"bond length: {d0:.3f} nm; bilayer period: {P:.3f} nm")
print(f"area of 1x1 cell: {area:.4f} nm^2; of 2x2 cell: {cell_area:.3f} nm^2")
print(f"vacancy density: {vacancy_density:.2e} cm^-2")
print(f"excess electrons on ideal face: {excess_density:.2e} cm^-2")
print(f"relative permittivity (rough): {eps_r:.0f}")
print(f"step per bilayer if screening stayed linear, no vacancy: {sheet_step(3, 0) / eps_r:.2f} V")
print(f"screened step per bilayer, theta=1/4: "
      f"{abs(sheet_step(3, 0.25)) / eps_r:.2f} V")
print("LIMITS")
print(f"lowering of surface cations in relaxed test: {lowering:.3f} nm")
print(f"cells lacking their vacancy (chosen): {100 * missing_fraction:.0f} %")
print(f"field if their excess electrons leave the face: {field:.2f} MV/cm")
print(f"breakdown field (rough): {breakdown:.1f} MV/cm")
print(f"share of such cells at which this field reaches breakdown: "
      f"{100 * missing_fraction * breakdown / field:.2f} %")
print(f"bulk doping (chosen): {doping:.0e} cm^-3; band bending: {bending:.1f} V")
print(f"depletion width: {width * 1e7:.0f} nm; charge: {doping_sheet:.2e} cm^-2")
print(f"cells whose count this charge can upset: "
      f"{100 * doping_sheet / excess_density:.2f} %")
print(f"growth temperature (rough): {T_growth:.0f} K; kT: {kT:.4f} eV")
print(f"thermal factor exp(-gap/2kT), smaller III-V model gap: "
      f"{np.exp(-gaps['III-V'] / (2 * kT)):.1e}")
print("success")
```

Output:

```
COUNT PER 2x2 CELL
vacancy choices tested in 2x2 and 4x2 cells: 272
dangling bonds, ideal face (cation, anion): (4, 0)
dangling bonds, one vacancy (cation, anion): (3, 3)
III-V: electrons from cation bonds 2.25, from anion bonds 3.75, sum 6
III-V: excess on ideal face 3, with vacancy 0 electrons
III-V: slab electrons, ideal 163, with vacancy 160
III-V: gap with vacancy, unrelaxed 1.39 eV, cations lowered 1.88 eV
III-V: hybrid occupation, cation 0.21 (neutral share 0.75), anion 1.85 (neutral share 1.25)
III-V: ideal face has an odd electron number: metallic bands
II-VI: electrons from cation bonds 1.50, from anion bonds 4.50, sum 6
II-VI: excess on ideal face 2, with vacancy 0 electrons
II-VI: slab electrons, ideal 162, with vacancy 160
II-VI: gap with vacancy, unrelaxed 4.30 eV, cations lowered 4.59 eV
II-VI: hybrid occupation, cation 0.07 (neutral share 0.50), anion 1.95 (neutral share 1.50)
II-VI: ideal face, band separation -0.07 eV (not positive: metallic bands)
GaAs(111)A EXAMPLE
lattice constant (rough): 0.565 nm
bond length: 0.245 nm; bilayer period: 0.326 nm
area of 1x1 cell: 0.1382 nm^2; of 2x2 cell: 0.553 nm^2
vacancy density: 1.81e+14 cm^-2
excess electrons on ideal face: 5.43e+14 cm^-2
relative permittivity (rough): 13
step per bilayer if screening stayed linear, no vacancy: 2.46 V
screened step per bilayer, theta=1/4: 0.00 V
LIMITS
lowering of surface cations in relaxed test: 0.065 nm
cells lacking their vacancy (chosen): 1 %
field if their excess electrons leave the face: 0.76 MV/cm
breakdown field (rough): 0.4 MV/cm
share of such cells at which this field reaches breakdown: 0.53 %
bulk doping (chosen): 1e+17 cm^-3; band bending: 0.7 V
depletion width: 100 nm; charge: 1.00e+12 cm^-2
cells whose count this charge can upset: 0.18 %
growth temperature (rough): 850 K; kT: 0.0732 eV
thermal factor exp(-gap/2kT), smaller III-V model gap: 7.5e-05
success
```
